# Coulomb Diamonds of a Gated Silicon Island: Slopes and Height, part 1

(Sections cited here and not found follow in the second part.)

## First half: from the charge on the island to the shape of the diamond

Q: You say that the capacitances of a small silicon island can be read from a map of its current against gate voltage and drain voltage. The map has dark, diamond-shaped areas. What is fixed inside one of them?

A: The number of electrons on the island. Let that number be \(N\), and let \(e>0\) be the elementary charge, so that an electron carries \(-e\). The island exchanges electrons with a source and a drain through two tunnel barriers. A gate acts on it through an insulator that passes no electrons. Inside a dark area no electron can enter or leave without being given energy, so at low temperature \(N\) stays put and no current flows. The task is to find where that ceases to be true.

The source is grounded, the drain is at voltage \(V\), and the gate is at \(V_G\). I write \(V_S=0\) and \(V_D=V\), but keep \(V_S\) and \(V_D\) general while deriving energies. The natural units here are attofarads, millivolts and millielectronvolts.

Q: The island is a piece of semiconductor with electrons spread through it. Why should a few capacitances describe it?

A: That is the first assumption. The island is treated as one conductor with a single potential \(\varphi\), coupled to source, drain and gate by constants \(C_S\), \(C_D\) and \(C_G\). Their sum is

\[
C=C_S+C_D+C_G .
\]

The constants must not change with \(N\) or with the voltages over the range of one diamond. If the electron cloud moves or changes shape as the gate is swept, the capacitances drift and the edges derived below bend.

Q: And what sets \(\varphi\)? No battery is connected to the island.

A: Its charge does. Let that charge be

\[
q=-eN+q_0 ,
\]

where \(q_0\) is a fixed background from dopants, trapped charge and contact potentials. The part of \(q\) that faces electrode \(i\) is \(C_i(\varphi-V_i)\). By Gauss's law the three parts add up to the whole:

\[
q=\sum_i C_i(\varphi-V_i)=C\varphi-\sum_i C_iV_i .
\]

With the abbreviation \(S=\sum_i C_iV_i\), this gives

\[
\varphi=\frac{q+S}{C}.
\]

Each electrode therefore moves the island potential by its share \(C_i/C\) of its own voltage, at fixed \(N\).

Q: Then the energy is the field energy in the capacitors, and you compare it for \(N\) and \(N+1\).

A: That comparison would be incomplete. The field energy is

\[
W=\frac12\sum_i C_i(\varphi-V_i)^2 ,
\]

but the electrodes are held at fixed voltage by batteries. When an electron arrives on the island, \(\varphi\) changes, the charges on the electrodes change, and the batteries do work. The quantity that decides whether an event can happen by itself is the energy change of the capacitors and batteries together.

Q: Do the batteries not simply follow the plate charges?

A: All but one of them do. The charge on the plate of electrode \(i\) is

\[
Q_i=C_i(V_i-\varphi).
\]

Suppose that an electron tunnels from lead \(j\), either source or drain, to the island. Lead \(j\) has lost a charge \(-e\), so tunnelling alone has raised its charge by \(+e\). Its battery has to supply the rest of the change, \(\Delta Q_j-e\). Every other battery supplies \(\Delta Q_i\). The work done by all batteries is then

\[
\sum_i V_i\,\Delta Q_i-eV_j .
\]

The batteries lose this energy, so the total change is

\[
\Delta E=\Delta W-\sum_iV_i\,\Delta Q_i+eV_j .
\]

The first two terms are the change of one function,

\[
G=W-\sum_iV_iQ_i ,
\]

because the voltages are constant during the event. Hence \(\Delta E=\Delta G+eV_j\).

Q: The term \(eV_j\) has a suspicious sign. Taking an electron from a positive lead should be harder, I suppose?

A: It is. An electron at the Fermi level of lead \(j\) has energy \(-eV_j\), up to a constant common to the leads. A positive lead binds it more strongly, and removing it costs \(+eV_j\).

Q: Show me that \(G\) depends on the charge in a simple way.

A: Expand the square in \(W\), and write \(T=\sum_iC_iV_i^2\):

\[
W=\frac12C\varphi^2-\varphi S+\frac12T .
\]

The other part is

\[
-\sum_iV_iQ_i=-\sum_iC_iV_i^2+\varphi\sum_iC_iV_i=-T+\varphi S .
\]

In the sum the terms \(\varphi S\) cancel, which leaves

\[
G=\frac12C\varphi^2-\frac12T .
\]

Now insert \(\varphi=(q+S)/C\):

\[
G=\frac{(q+S)^2}{2C}-\frac T2
=\frac{q^2}{2C}+\frac{qS}{C}+\left(\frac{S^2}{2C}-\frac T2\right).
\]

The bracket contains no \(q\) and drops out of every difference between charge states. The first term is the self-energy of the charge. The second is the energy of that charge in the potential \(S/C\) that the electrodes produce.

Q: Electrons in silicon also have kinetic energy, and they obey the exclusion principle. Where is that?

A: It is added as a set of single-particle levels \(\varepsilon_1\le\varepsilon_2\le\dots\), filled from the bottom. Level \(\varepsilon_k\) belongs to the \(k\)-th electron, and the levels are taken not to depend on \(N\) or on the voltages. This is a mean-field simplification, called the constant-interaction model. All effects of repulsion beyond the capacitances are left out. The energy of \(N\) electrons is then

\[
F(N)=G(N)+\sum_{k=1}^{N}\varepsilon_k .
\]

The energy of adding the \(N\)-th electron, apart from the lead term, is \(\mu_N=F(N)-F(N-1)\).

Let \(q_N=-eN+q_0\). With one electron fewer the charge is \(q_{N-1}=q_N+e\). Therefore

\[
q_N^2-q_{N-1}^2=-2eq_N-e^2=2e^2N-2eq_0-e^2 .
\]

Dividing by \(2C\) gives the change of self-energy. The linear term changes by \((q_N-q_{N-1})S/C=-eS/C\). Together,

\[
\mu_N=\frac{e^2}{C}\left(N-\frac12-\frac{q_0}{e}\right)+\varepsilon_N-\frac{e}{C}\sum_iC_iV_i .
\]

The half is there because the self-energy is quadratic: its difference is governed by the charge midway between the two states.

Q: What is the distance from one such energy to the next?

A: The voltages and \(q_0\) cancel in it:

\[
\mu_{N+1}-\mu_N=\frac{e^2}{C}+\varepsilon_{N+1}-\varepsilon_N\equiv E_{\rm add}.
\]

I call the level difference \(\Delta=\varepsilon_{N+1}-\varepsilon_N\). In the purely electrostatic case \(\Delta=0\). The voltages slide the ladder of \(\mu_N\) up and down as a whole, without changing its steps.

Q: So current is blocked when the Fermi levels fall between two rungs. Can you state that without a picture?

A: From \(N\) electrons there are four possible single-electron events. Entry from lead \(j\) costs \(\mu_{N+1}+eV_j\). Exit to lead \(j\) is the reverse of the entry that takes \(N-1\) to \(N\), so it costs \(-(\mu_N+eV_j)\). With \(V_S=0\) and \(V_D=V\), the four costs are

\[
\mu_{N+1},\qquad \mu_{N+1}+eV,\qquad -\mu_N,\qquad -\mu_N-eV .
\]

At zero temperature an event with positive cost cannot occur by itself. All four are positive if

\[
\mu_{N+1}>\max(0,-eV),\qquad \mu_N<\min(0,-eV).
\]

These inequalities define the blockade region of \(N\).

Q: They have maxima and minima in them. I expected straight lines.

A: For a given sign of \(V\) they are straight lines. Collect the part of \(\mu_N\) that does not depend on the voltages:

\[
a_N=\frac{e^2}{C}\left(N-\frac12-\frac{q_0}{e}\right)+\varepsilon_N,
\qquad
\mu_N=a_N-\frac eC\left(C_DV+C_GV_G\right).
\]

Take \(V>0\). The maximum is then \(0\) and the minimum is \(-eV\), so the limits are \(\mu_{N+1}=0\) and \(\mu_N=-eV\).

The first means that the next empty level is aligned with the source. Multiplying by \(C/e\) gives

\[
C_DV+C_GV_G=\frac{Ca_{N+1}}{e}.
\]

The right side is constant. A step along this line obeys \(C_D\,dV+C_G\,dV_G=0\), so

\[
\left(\frac{dV}{dV_G}\right)_{\rm source}=-\frac{C_G}{C_D}.
\]

Raising \(V_G\) lowers \(\mu_{N+1}\), so this line bounds the region on the right.

Q: Why is \(C_S\) absent? It is part of \(C\), and \(C\) was in the formula.

A: The source voltage is fixed, and so is the Fermi level with which we compare. To stay aligned, the island potential must not move. The drain moves it by \(C_D\,dV/C\) and the gate by \(C_G\,dV_G/C\). These must cancel, and \(C\) cancels with them.

Q: Then by symmetry the other slope should be \(C_G/C_S\).

A: The voltages are not applied symmetrically, so that argument fails. The second limit, \(\mu_N=-eV\), reads

\[
a_N-\frac eC(C_DV+C_GV_G)=-eV .
\]

Multiply by \(C/e\) and move the voltage terms to the right:

\[
\frac{Ca_N}{e}=C_GV_G-(C-C_D)V=C_GV_G-(C_S+C_G)V .
\]

Along this line \(C_G\,dV_G=(C_S+C_G)\,dV\), so

\[
\left(\frac{dV}{dV_G}\right)_{\rm drain}=\frac{C_G}{C_S+C_G}.
\]

Here the reference moves as well. When \(V\) rises by \(dV\), the Fermi level of the drain falls by \(e\,dV\). The island level falls by the smaller amount \(eC_D\,dV/C\). The gate has to make up the difference, \(e(C_S+C_G)\,dV/C\), and that is where the sum comes from. Since \(C_S>0\), this slope is below one with a grounded source, however strong the gate is.

Q: You have two lines for positive \(V\). A diamond needs four sides.

A: For \(V<0\) the maximum is \(-eV\) and the minimum is \(0\). The limits become \(\mu_{N+1}=-eV\) on the right and \(\mu_N=0\) on the left. The drain alignment has the rising slope and the source alignment the falling one, as before, because the algebra did not use the sign of \(V\). The right side is now rising and the left side falling. Opposite sides are parallel, so the region is a parallelogram.

Q: How wide is it, and how high?

A: At \(V=0\) the corners are where \(\mu_N=0\) and \(\mu_{N+1}=0\), that is, at \(V_G=Ca_N/(eC_G)\) and \(V_G=Ca_{N+1}/(eC_G)\). Because \(a_{N+1}-a_N=E_{\rm add}\), the width is

\[
w=\frac{C}{C_G}\frac{E_{\rm add}}{e}.
\]

At the upper tip both limits for \(V>0\) hold together: \(\mu_{N+1}=0\) and \(\mu_N=-eV\). Subtracting them,

\[
eV=\mu_{N+1}-\mu_N=E_{\rm add}.
\]

At the lower tip \(\mu_{N+1}=-eV\) and \(\mu_N=0\), so \(-eV=E_{\rm add}\). The half height, measured from \(V=0\) to either tip, is therefore

\[
h=\frac{E_{\rm add}}{e}=\frac eC+\frac{\Delta}{e},
\]

and the tip-to-tip height is \(2h\). For \(\Delta=0\) these are \(e/C\) and \(2e/C\), and the width becomes \(e/C_G\).

Q: I distrust a height that does not depend on how unequal the source and drain are. Surely a lopsided diamond is lower?

A: Follow the gate interval that remains blocked at some \(V>0\). Its left end has moved to the right by \(V(C_S+C_G)/C_G\), and its right end has moved to the left by \(VC_D/C_G\). What remains is

\[
w-\frac{C_S+C_G+C_D}{C_G}V=\frac{C}{C_G}(h-V).
\]

It vanishes at \(V=h\). At fixed \(C\) and \(C_G\), shifting capacitance from source to drain moves the tip sideways but leaves its height alone. In terms of energy, the two Fermi levels are \(eV\) apart, and they fit into a gap \(E_{\rm add}\) as long as \(eV<E_{\rm add}\). The gate places the gap in the right position.

Q: One gap in the argument remains. You found where one electron can move. A steady current needs a second event.

A: The second event is downhill in each case. Take \(0<V<h\). Just past the right edge, \(\mu_{N+1}\) is slightly below zero and an electron enters from the source. Leaving to the drain then costs \(-\mu_{N+1}-eV\), which is negative because \(\mu_{N+1}\) is close to zero. Just past the left edge, \(\mu_N\) is slightly above \(-eV\) and an electron leaves to the drain. The refill from the source costs \(\mu_N\), which is close to \(-eV\) and so negative. Either way one electron has gone from source to drain and the island is back at \(N\). For \(V<0\) the roles of the leads are exchanged. In this zero-temperature, weak-tunnelling model the blockade edge is thus the onset of current.

## Second half: bias convention, a silicon island, and the limits of the model

Q: Before you use numbers, restate what you are relying on.

A: The island has capacitances \(C_S\), \(C_D\), \(C_G\) to source, drain and gate, with sum \(C\). The source is grounded, the drain is at \(V\) and the gate at \(V_G\). The addition energies \(\mu_N\) are spaced by \(E_{\rm add}=e^2/C+\Delta\), where \(\Delta\) is a level spacing. The first half gave

\[
s_-=-\frac{C_G}{C_D},\qquad s_+=\frac{C_G}{C_S+C_G},\qquad
h=\frac{E_{\rm add}}{e},\qquad w=\frac{C}{C_G}h ,
\]

for the falling slope, the rising slope, the half height and the width. Entry from lead \(j\) costs \(\mu_{N+1}+eV_j\), and exit to it costs \(-\mu_N-eV_j\).

Q: My amplifier applies half the bias to each lead, with opposite signs. Do your slopes survive?

A: No, but the height does. Let \(V_S=-\beta V\) and \(V_D=(1-\beta)V\), with the drain still \(V\) above the source. A common shift of all three voltages changes no physics, so what matters is the gate voltage relative to the source, \(V_G+\beta V\). This takes the place of the old \(V_G\). The source line becomes

\[
C_DV+C_G(V_G+\beta V)={\rm const},
\]

and the drain line becomes

\[
C_G(V_G+\beta V)-(C_S+C_G)V={\rm const}.
\]

Collecting the terms in \(V\) gives

\[
s_-=-\frac{C_G}{C_D+\beta C_G},\qquad
s_+=\frac{C_G}{C_S+(1-\beta)C_G}.
\]

Each point of the diagram has moved along the gate axis by \(-\beta V\). This is a shear: it leaves \(V\) at the tips and the width at \(V=0\) unchanged. The sum of the inverse slopes does not change either:

\[
\frac1{|s_-|}+\frac1{s_+}=\frac{C_D+\beta C_G+C_S+(1-\beta)C_G}{C_G}=\frac C{C_G}.
\]

Its inverse, \(C_G/C\), is the lever arm: the energy in electronvolts by which one volt on the gate moves the island levels.

The slopes, height and width of the diamond now follow from the capacitances and the addition energy, for a grounded source and for a divided bias. What remains is to put in numbers for a silicon island, check the edges against a calculated current, recover the capacitances from the diamond, and examine the limits of the model.
